# Exact Capture Probabilities for Straight and Bent Trimers on a Square Lattice: test program

```python
"""
Result under test: a square-lattice random walker from infinity that sticks
beside an immobile dimer at (0,0),(1,0) makes a straight trimer with probability
    P = (4 - pi)/(24 - 7 pi)
and a bent trimer with probability 1 - P.
a(m,n): potential kernel, the sum over t of p_t(0,0) - p_t(m,n), where p_t is
the probability of a displacement after t hops.
u(x): probability that a walker started at x makes a straight trimer.
q: kernel charge on each end site; each side site carries -q/2.
Lengths are in lattice spacings unless a unit is given.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge_unit
from scipy.integrate import quad
from scipy.special import gammaln
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu

pi = np.pi
ENDS = [(-1, 0), (2, 0)]
SIDES = [(0, 1), (0, -1), (1, 1), (1, -1)]
PERIMETER = ENDS + SIDES


def line_walk(steps, shift):
    """Probability that a one-dimensional simple walk has the given shift."""
    prob = np.zeros(len(steps))
    ok = (steps >= abs(shift)) & ((steps + shift) % 2 == 0)
    t = steps[ok].astype(float)
    prob[ok] = np.exp(gammaln(t + 1) - gammaln((t + shift) / 2 + 1)
                      - gammaln((t - shift) / 2 + 1) - t * np.log(2))
    return prob


def kernel_walk_sum(m, n, count=400000):
    """Kernel from its definition; diagonal coordinates walk independently."""
    t = np.arange(count)
    return np.sum(line_walk(t, 0)**2 - line_walk(t, m + n) * line_walk(t, m - n))


def kernel_fourier(m, n):
    """Kernel from its Fourier integral, one angle integrated analytically."""
    m, n = sorted((abs(m), abs(n)))

    def integrand(k):
        s = 2 * np.arcsinh(np.sin(k / 2))
        top = -np.expm1(-n * s) + 2 * np.exp(-n * s) * np.sin(m * k / 2)**2
        return 2 * top / np.sinh(s) / pi
    return quad(integrand, 0, pi, epsabs=1e-11, epsrel=1e-11, limit=400)[0]


def torus(size, contact=1.0, rotation=0.0):
    """Straight-trimer probability and mean capture time on a periodic lattice.
    contact: rate factor of hops that attach; rotation: rate of each of the four
    dimer rotations. Rates are relative to the adatom hop rate per direction.
    After a rotation the coordinates are turned so the dimer is again (0,0),(1,0)."""
    x, y = [g.ravel() for g in np.meshgrid(np.arange(size), np.arange(size),
                                           indexing="ij")]
    total_sites = size * size
    fixed = np.zeros(total_sites, bool)
    rhs = np.zeros((total_sites, 2))
    for px, py in PERIMETER:
        site = (px % size) * size + py % size
        fixed[site] = True
        rhs[site, 0] = 1.0 if (px, py) in ENDS else 0.0
    rhs[~fixed, 1] = 1.0
    moves = [(x + 1, y, 1.0, True), (x - 1, y, 1.0, True),
             (x, y + 1, 1.0, True), (x, y - 1, 1.0, True)]
    if rotation > 0:
        for s in (1, -1):
            moves += [(s * y, x, rotation, False), (s * y, x - 1, rotation, False)]
    rows, cols, weights = [], [], []
    leaving = np.zeros(total_sites)
    for tx, ty, rate, is_hop in moves:
        target = (tx % size) * size + ty % size
        weight = np.full(total_sites, rate)
        if is_hop:
            weight[fixed[target]] *= contact
        weight[fixed] = 0.0
        leaving += weight
        rows.append(np.arange(total_sites))
        cols.append(target)
        weights.append(weight)
    leaving[fixed] = 1.0
    hops = coo_matrix((np.concatenate(weights),
                       (np.concatenate(rows), np.concatenate(cols))),
                      shape=(total_sites, total_sites))
    solution = splu((diags(leaving) - hops).tocsc()).solve(rhs)
    return solution[:, 0].reshape(size, size), solution[:, 1].reshape(size, size)


def extrapolate(coarse, fine):
    """Remove the inverse-area error when the lattice size is doubled."""
    return (4 * fine - coarse) / 3


def far_limit(**options):
    return extrapolate(torus(32, **options)[0].mean(), torus(64, **options)[0].mean())


# Kernel values
closed = {(1, 0): 1.0, (1, 1): 4 / pi, (2, 0): 4 - 8 / pi,
          (2, 1): 8 / pi - 1, (3, 0): 17 - 48 / pi}
print("Potential kernel: closed form, explicit walk sum (dimensionless)")
for (m, n), value in closed.items():
    summed = kernel_walk_sum(m, n)
    assert abs(summed - value) < 1e-4      # omitted tail is of order 1/count
    assert abs(kernel_fourier(m, n) - value) < 1e-8
    print(f"  a({m},{n}) = {value:.6f}, {summed:.5f}")

# Derived probabilities and charge
P = (4 - pi) / (24 - 7 * pi)
bent = (20 - 6 * pi) / (24 - 7 * pi)
q = 1 / (21 - 72 / pi)
matrix = np.zeros((7, 7))
for i, b in enumerate(PERIMETER):
    for j, c in enumerate(PERIMETER):
        matrix[i, j] = kernel_fourier(b[0] - c[0], b[1] - c[1])
matrix[:6, 6] = 1
matrix[6, :6] = 1
unknowns = np.linalg.solve(matrix, np.array([1, 1, 0, 0, 0, 0, 0], float))
assert np.allclose(unknowns, [q, q, -q/2, -q/2, -q/2, -q/2, P], atol=1e-7)

u100, _ = torus(100)
u200, _ = torus(200)
P_hops = extrapolate(u100.mean(), u200.mean())
assert abs(P_hops - P) < 1e-5
assert abs(1 - P_hops - bent) < 1e-5
print(f"Charge on each end site q = {q:.6f}")
print(f"P straight, formula = {P:.6f}")
print(f"P straight, hopping equations = {P_hops:.6f}")
print(f"P bent, formula = {bent:.6f}")
print(f"Probability per end site = {P/2:.6f}")
print(f"Probability per side site = {bent/4:.6f}")
print(f"Ratio end site / side site = {2*P/bent:.4f}")
print(f"Straight fraction by site counting = {len(ENDS)/len(PERIMETER):.4f}")


def u_kernel(x, y):
    ends = sum(kernel_fourier(x - c[0], y - c[1]) for c in ENDS)
    sides = sum(kernel_fourier(x - c[0], y - c[1]) for c in SIDES)
    return P + q * (ends - sides / 2)


print("Straight probability from a given start: kernel, hopping equations")
for start in [(-1, 1), (3, 0), (0, 3), (5, 4)]:
    from_kernel = u_kernel(*start)
    from_hops = extrapolate(u100[start], u200[start])
    assert abs(from_kernel - from_hops) < 2e-5
    print(f"  start {start}: {from_kernel:.5f}, {from_hops:.5f}")

coefficient = 2 / (24 - 7 * pi)
print(f"Far-field coefficient = {coefficient:.5f}")
print("Far-field shift of P straight: kernel, leading law")
for x, y in [(20, 0), (0, 20), (20, 10)]:
    dx = x - 0.5
    r2 = dx**2 + y**2
    law = coefficient * (dx**2 - y**2) / r2**2
    shift = u_kernel(x, y) - P
    assert abs(shift / law - 1) < 0.03     # next term is smaller by about 1/r^2
    print(f"  start ({x},{y}): {shift:.6f}, {law:.6f}")

# Example in the regime of Ag on Ag(100); material inputs are rough values
spacing_nm = 0.289
temperature = 165.0
adatom_barrier = 0.40
dimer_barrier = 0.45
corner_barrier = 0.50
contact_shift = 0.02
prefactor = 1e13
flux = 1e-4
cell = 16
thermal = boltzmann * temperature / charge_unit
hop_rate = prefactor * np.exp(-adatom_barrier / thermal)
corner_rate = prefactor * np.exp(-corner_barrier / thermal)
rotation_ratio = np.exp(-(dimer_barrier - adatom_barrier) / thermal)

u_cell, time_cell = torus(cell)
open_sites = cell**2 - 2


def deposited_mean(field):
    """Average over uniform landing sites, the two dimer sites excluded."""
    return (field.sum() - field[0, 0] - field[1, 0]) / open_sites


P_cell = deposited_mean(u_cell)
capture_time = deposited_mean(time_cell) / hop_rate
arrival_rate = flux * open_sites
baseline = far_limit()
assert abs(baseline - P) < 1e-4
easy = far_limit(contact=np.exp(contact_shift / thermal))
hard = far_limit(contact=np.exp(-contact_shift / thermal))
turning = far_limit(rotation=rotation_ratio)
turning_fast = far_limit(rotation=1.0)

print("Example: rough Ag/Ag(100) regime")
print(f"Site spacing = {spacing_nm:.3f} nm; temperature = {temperature:.0f} K")
print(f"Thermal energy = {thermal:.5f} eV; prefactor = {prefactor:.0e} 1/s")
print(f"Barriers: adatom {adatom_barrier:.2f}, dimer {dimer_barrier:.2f}, "
      f"corner {corner_barrier:.2f} eV")
print(f"Flux = {flux:.0e} monolayer/s; cell = {cell} x {cell} sites")
print(f"Cell edge = {cell*spacing_nm:.2f} nm")
print(f"Adatom hop rate per direction = {hop_rate:.2f} 1/s")
print(f"Mean time from landing to capture = {capture_time:.2f} s")
print(f"Mean time between landings in cell = {1/arrival_rate:.1f} s")
print(f"P straight, uniform landing in cell = {P_cell:.4f}")
print(f"  change from infinite-distance value = {P_cell-P:+.4f}")
print(f"P straight, attaching barrier lower by {contact_shift:.2f} eV = {easy:.4f}")
print(f"P straight, attaching barrier higher by {contact_shift:.2f} eV = {hard:.4f}")
print(f"Dimer rotation / adatom hop rate = {rotation_ratio:.4f}")
print(f"P straight, dimer rotating at that rate = {turning:.4f}")
print(f"P straight, rotation rate equal to hop rate = {turning_fast:.4f}")
print(f"Mean number of adatoms in cell = {arrival_rate*capture_time:.3f}")
print(f"Corner hop rate per path = {corner_rate:.5f} 1/s")
print(f"Corner hops per path between landings = {corner_rate/arrival_rate:.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Potential kernel: closed form, explicit walk sum (dimensionless)
  a(1,0) = 1.000000, 1.00000
  a(1,1) = 1.273240, 1.27324
  a(2,0) = 1.453521, 1.45352
  a(2,1) = 1.546479, 1.54647
  a(3,0) = 1.721125, 1.72112
Charge on each end site q = -0.521292
P straight, formula = 0.427313
P straight, hopping equations = 0.427313
P bent, formula = 0.572687
Probability per end site = 0.213656
Probability per side site = 0.143172
Ratio end site / side site = 1.4923
Straight fraction by site counting = 0.3333
Straight probability from a given start: kernel, hopping equations
  start (-1, 1): 0.47283, 0.47283
  start (3, 0): 0.63583, 0.63583
  start (0, 3): 0.32746, 0.32746
  start (5, 4): 0.42982, 0.42982
Far-field coefficient = 0.99559
Far-field shift of P straight: kernel, leading law
  start (20,0): 0.002630, 0.002618
  start (0,20): -0.002486, -0.002484
  start (20,10): 0.001205, 0.001210
Example: rough Ag/Ag(100) regime
Site spacing = 0.289 nm; temperature = 165 K
Thermal energy = 0.01422 eV; prefactor = 1e+13 1/s
Barriers: adatom 0.40, dimer 0.45, corner 0.50 eV
Flux = 1e-04 monolayer/s; cell = 16 x 16 sites
Cell edge = 4.62 nm
Adatom hop rate per direction = 6.06 1/s
Mean time from landing to capture = 8.49 s
Mean time between landings in cell = 39.4 s
P straight, uniform landing in cell = 0.4238
  change from infinite-distance value = -0.0035
P straight, attaching barrier lower by 0.02 eV = 0.4363
P straight, attaching barrier higher by 0.02 eV = 0.4266
Dimer rotation / adatom hop rate = 0.0297
P straight, dimer rotating at that rate = 0.4335
P straight, rotation rate equal to hop rate = 0.4902
Mean number of adatoms in cell = 0.216
Corner hop rate per path = 0.00534 1/s
Corner hops per path between landings = 0.210
ALL CHECKS PASSED
```
